# The exciton bound to an ionised donor: its critical mass ratio

## Problem

An ionised donor is a fixed charge $+e$ in a semiconductor. One electron of mass $m_e$ and one hole of mass $m_h$ move around it. Both bands are isotropic, parabolic and nondegenerate, and every Coulomb force is divided by the static permittivity $\varepsilon$. Let $\sigma=m_e/m_h$.

1. Which break-up decides whether the complex is stable? Show that one critical ratio $\sigma_c$ separates binding from no binding.
2. Derive a variational principle for $\sigma_c$ itself, and say on which side of $\sigma_c$ a trial function lands.
3. Evaluate it. Is the complex still bound at $\sigma=0.43$? What can be proved about larger ratios?
4. Take rough GaN-like values, $m_e=0.20\,m_0$, $m_h=1.0\,m_0$, $\varepsilon=9.5$. Find the energy that removes the hole and the position of the emission line relative to the free exciton. Judge the model.

## Hints

- **For 1.** Compare a neutral donor plus a free hole with an ionised donor plus a free exciton. Then look at how $\sigma$ enters the Hamiltonian.
- **For 2.** Write $\psi=e^{-r_e}F$ and integrate by parts. The donor energy drops out.
- **For 3.** A trial function can prove binding but not its absence. For the other side, hold the hole fixed and use the lowest electron energy.
- **For 4.** Removing the hole and removing the whole exciton cost different energies.

## Solution

### 1. Units, thresholds and one critical ratio

Measure length in donor Bohr radii $a^*=4\pi\varepsilon_0\varepsilon\hbar^2/(m_ee^2)$ and energy in donor hartrees $\hbar^2/(m_ea^{*2})=2\,\mathrm{Ry}^*$. The electron's kinetic term becomes $-\tfrac12\nabla_e^2$, and the hole's gains the factor $m_e/m_h$:

$$H=-\tfrac12\nabla_e^2-\tfrac{\sigma}{2}\nabla_h^2-\frac1{r_e}+\frac1{r_h}-\frac1s .$$

Here $r_e$ and $r_h$ are distances from the donor and $s$ is the electron–hole distance.

A neutral donor with a distant hole at rest has energy $-\tfrac12$. A free exciton has reduced mass $1/(1+\sigma)$ in units of $m_e$, hence energy $-1/[2(1+\sigma)]$, which is higher for every $\sigma>0$. The continuum therefore starts at $-\tfrac12$, and the complex is stable if some normalisable $\psi$ gives $\langle H\rangle<-\tfrac12$.

The coefficient of $\sigma$ in $\langle H\rangle$ is $\tfrac12\langle|\nabla_h\psi|^2\rangle/\langle\psi|\psi\rangle>0$. A function that proves binding at one $\sigma$ thus proves it at every smaller $\sigma$. The binding ratios form a single interval starting at zero, and $\sigma_c$ is its upper end.

### 2. A variational principle for the limit

Let $\varphi=e^{-r_e}$ and $\psi=\varphi F$, with $F$ real. Then

$$|\nabla_e\psi|^2=\varphi^2|\nabla_eF|^2+\nabla_e(F^2)\cdot\varphi\nabla_e\varphi+F^2|\nabla_e\varphi|^2 .$$

Integrating the middle term by parts gives $-\int F^2(|\nabla_e\varphi|^2+\varphi\nabla_e^2\varphi)$. The terms in $|\nabla_e\varphi|^2$ cancel. Since $\nabla_e^2\varphi=(1-2/r_e)\varphi$,

$$\tfrac12\!\int|\nabla_e\psi|^2=\tfrac12\!\int\varphi^2|\nabla_eF|^2-\tfrac12\!\int\varphi^2F^2+\int\frac{\varphi^2F^2}{r_e}.$$

Adding the donor attraction $-1/r_e$ and the constant $+\tfrac12$ removes the last two terms. The factor $\varphi$ does not depend on the hole position, so

$$\langle\psi|H+\tfrac12|\psi\rangle=A[F]+\sigma T[F],$$

$$A=\int\varphi^2\Big[\tfrac12|\nabla_eF|^2+\Big(\frac1{r_h}-\frac1s\Big)F^2\Big],\qquad T=\tfrac12\int\varphi^2|\nabla_hF|^2 .$$

Binding requires $A+\sigma T<0$ for some $F$. Because $T>0$, this is $\sigma<-A/T$, and therefore

$$\boxed{\;\sigma_c=\sup_F\frac{-A[F]}{T[F]}\;}$$

Every trial function gives a lower bound on $\sigma_c$. For $F=\sum_ic_iF_i$, stationarity in the $c_i$ gives $-\mathbf A\mathbf c=\sigma\mathbf T\mathbf c$, whose largest eigenvalue is the best bound in the basis.

At the limit the hole has zero binding energy. Far away its s wave obeys $\nabla_h^2F=0$, so $F\sim1/r_h$. This function has no finite norm, yet it may be used. Its squared gradient falls as $r_h^{-4}$, and $1/r_h-1/s$ falls at least as $r_h^{-2}$. With the volume factor $r_h^2$, both $A$ and $T$ converge. Cutting $F$ off smoothly between $r_h=R_0$ and $2R_0$ changes them by amounts that vanish as $R_0\to\infty$, so normalisable functions come as close as desired to the same ratio.

### 3. The basis and the integrals

For zero total angular momentum $F$ depends on the three distances. Fix $r_e$ and let $\theta$ be the angle between the two position vectors. From $s^2=r_e^2+r_h^2-2r_er_h\cos\theta$ follows $s\,ds=r_er_h\sin\theta\,d\theta$, so

$$4\pi r_e^2dr_e\;2\pi r_h^2dr_h\sin\theta\,d\theta=8\pi^2r_er_hs\,dr_e\,dr_h\,ds .$$

The triangle inequalities disappear with

$$u=r_h+s-r_e,\quad v=r_e+r_h-s,\quad w=r_e+s-r_h,$$

each running from $0$ to $\infty$. Since $r_e=(v+w)/2$, $r_h=(u+v)/2$ and $s=(u+w)/2$, the Jacobian is $\tfrac14$, and $\varphi^2=e^{-v}e^{-w}$ is a product of Laguerre weights.

The gradients follow from the chain rule. With $F_{r_e}=-F_u+F_v+F_w$, $F_{r_h}=F_u+F_v-F_w$ and $F_s=F_u-F_v+F_w$,

$$|\nabla_eF|^2=F_{r_e}^2+F_s^2+\frac{r_e^2+s^2-r_h^2}{r_es}F_{r_e}F_s,$$

and exchanging $r_e$ and $r_h$ gives $|\nabla_hF|^2$. The fraction is twice the cosine of the triangle's angle at the electron.

A distant hole has $u\approx2r_h$, while $v$ and $w$ stay of the size of the donor. This suggests

$$F_{klm}=(1-x)^2P_k(x)L_l(v)L_m(w),\qquad x=\frac{u-\ell}{u+\ell},\quad \ell=6,$$

with Legendre polynomials $P_k$, Laguerre polynomials $L_l$, and $2k+3(l+m)\le3n$ at order $n$. As $1-x=2\ell/(u+\ell)$, these functions fall as $u^{-2}$ and are normalisable. The single function $1-x$ supplies the $1/u$ tail in the problem for $\sigma_c$ and is left out when energies are computed. After multiplication by $r_er_hs$ all integrands are polynomials in $x$, $v$ and $w$ times the Laguerre weights, so Gauss quadrature of sufficient order integrates them without error apart from rounding.

### 4. The critical ratio

| order $n$ | functions | lower bound on $\sigma_c$ |
|---|---|---|
| 2 | 12 | 0.40163 |
| 4 | 43 | 0.45092 |
| 6 | 107 | 0.45410 |
| 8 | 216 | 0.45427 |
| 12 | 617 | 0.45428 |

The limit is therefore at least $0.4542$ (rounded down, as a lower bound must be), and the complex is still bound at $0.43$. Doubling $\ell$ at order 8 again gives $0.45427$. Removing the $1/u$ function at order 12 lowers the bound to $0.45307$.

The binding energy $W=-2(E+\tfrac12)$, in donor rydbergs, shows why a limited trial function can put the limit too low:

| $\sigma$ | $W/\mathrm{Ry}^*$ |
|---|---|
| 0.10 | 0.0802 |
| 0.20 | 0.0334 |
| 0.30 | 0.0100 |
| 0.40 | 0.00099 |
| 0.43 | 0.00018 |

At $0.43$ an energy error of two ten-thousandths of a donor rydberg already hides the binding. The state is also very wide. Outside the donor the hole function is $e^{-\kappa r_h}/r_h$ with $\sigma\kappa^2/2=W/2$ in donor hartrees, so $\kappa=\sqrt{0.000183/0.43}=0.021$ and the decay length is about $48\,a^*$.

The same tail gives the leading law near the limit. Its norm grows as $1/\kappa$ while $T$ stays finite, so the mean of $-\tfrac12\nabla_h^2$ is proportional to $\kappa$, that is, to $\sqrt W$. The derivative of the ground energy with respect to $\sigma$ equals this mean, because the first-order change of the wave function does not alter a stationary energy. Hence $dW/d\sigma\propto-\sqrt W$, which integrates to $W\propto(\sigma_c-\sigma)^2$. The curve meets zero with zero slope. The table gives $W/(\sigma_c-\sigma)^2=0.42$, $0.34$ and $0.31$ at $\sigma=0.30$, $0.40$ and $0.43$: the ratio falls almost linearly with $\sigma_c-\sigma$, as an added cubic term in $W$ would make it, towards a nonzero limit near $0.3$.

**Two tests at $\sigma=0.2$.** The energy is $-0.516708$ donor hartree. A separate basis of correlated Gaussians, applied to the original $H$, gives $-0.516442$. It is higher by $0.00027$, which is 1.6% of the binding energy. The second test is the virial relation. Scaling all coordinates changes the energy to $\lambda^2\langle T_{\rm kin}\rangle+\lambda\langle V\rangle$, where $T_{\rm kin}$ is the full kinetic energy. This is stationary at $\lambda=1$ for the true ground state, so $2\langle T_{\rm kin}\rangle+\langle V\rangle=0$ and $E=\langle V\rangle/2$. The computed $\langle V\rangle/2$ is $-0.516707$.

### 5. What can be said above the limit

For a hole held at distance $R$, the electron energy cannot lie below the lowest level $\epsilon(R)$ of an electron shared by two fixed unit charges. With $U(R)=\epsilon(R)+1/R$,

$$H\ge-\tfrac{\sigma}{2}\nabla_h^2+U(r_h).$$

If the right-hand side has no level below $-\tfrac12$, neither has $H$. Its lowest level is an s state. With radial function $\chi(R)$, $\chi(0)=0$, the argument of section 2 gives the ratio at which that level vanishes:

$$\sigma_{\rm up}=\sup_\chi\frac{-\int(U+\tfrac12)\chi^2dR}{\tfrac12\int\chi'^2dR}.$$

To find $\epsilon(R)$, let $r_a,r_b$ be the electron's distances from the two charges, $\xi=(r_a+r_b)/R$ and $\eta=(r_a-r_b)/R$. The volume element is proportional to $(R^3/8)(\xi^2-\eta^2)\,d\xi\,d\eta$, and $1/r_a+1/r_b=4\xi/[R(\xi^2-\eta^2)]$. So $\epsilon$ is the minimum of

$$\frac{\frac R4\int[(\xi^2-1)\psi_\xi^2+(1-\eta^2)\psi_\eta^2]-\frac{R^2}2\int\xi\psi^2}{\frac{R^3}8\int(\xi^2-\eta^2)\psi^2}.$$

Finite bases in both problems give $\sigma_{\rm up}\approx1.37$. This is a numerical value of the bound, without a certified error.

The inequality thus excludes binding above about $1.37$. Between $0.4542$ and $1.37$ the absence of binding is not proved here. It rests on convergence: going from order 8 to order 12 nearly triples the basis and raises the result by $0.00001$. On that evidence the model's critical ratio is $0.454$.

### 6. A GaN-like example

The donor rydberg and Bohr radius are

$$\mathrm{Ry}^*=13.606\ \mathrm{eV}\times\frac{0.20}{9.5^2}=30.15\ \mathrm{meV},\qquad a^*=0.05292\ \mathrm{nm}\times\frac{9.5}{0.20}=2.51\ \mathrm{nm}.$$

At $\sigma=0.2$, removing the hole costs

$$W=0.0334\times30.15\ \mathrm{meV}=1.01\ \mathrm{meV}.$$

The emission line is displaced from the free exciton by another difference. The complex has energy $-1.0334\,\mathrm{Ry}^*$ and the free exciton $-\mathrm{Ry}^*/1.2=-0.8333\,\mathrm{Ry}^*$. Recombination leaves the ionised donor behind, so the line lies

$$(1.0334-0.8333)\times30.15\ \mathrm{meV}=6.03\ \mathrm{meV}$$

below the free exciton. The mean distances are 4.5 nm for donor–electron, 9.0 nm for donor–hole and 8.2 nm for electron–hole. On average the hole is about twice as far from the donor as the electron is. With this electron mass, binding needs an isotropic hole mass above $0.20/0.4543=0.44\,m_0$.

**How far to trust the 1 meV.** The inputs are rough values for GaN, and several neglected effects are as large as $W$.

- *Hole mass.* $H$ rises with each inverse mass, so a hole whose masses along the axes lie between $0.8$ and $2.0\,m_0$ has $W$ between 0.59 and 2.42 meV. Real GaN need not lie in this range. With common band parameters the top valence band has about $1.9\,m_0$ along the $c$ axis but only about $0.26$ to $0.36\,m_0$ in the plane within 2 meV of its edge, below the isotropic limit of $0.44\,m_0$. For such masses $W$ falls to about 0.1 meV or less, and a one-band model may not bind the hole at all.
- *Polar lattice.* Take $\varepsilon_\infty=5.3$ and a 90 meV optical phonon, both rough. The Fröhlich couplings are 0.46 for the electron and 1.03 for the hole. The weak-coupling mass factors $1+\alpha/6$ change $\sigma$ to 0.184 and $W$ to 1.27 meV. Separately, with bare masses, Haken's interaction weakens the lattice screening at distances near the polaron radii, 1.45 and 0.65 nm. Applied to all three pairs, with the donor treated as an infinitely heavy carrier, it adds 1.0 meV to $W$ in first order. A correction as large as the quantity corrected shows that first order is not enough: treated in full, the same interaction gives $W\approx3.5$ meV. The result also depends on which pairs are corrected. Applied to the electron–hole pair alone, it puts the free exciton below the neutral donor, so the break-up channel of section 1 changes.
- *Valence bands.* By the derivative rule of section 4 the hole's mean kinetic energy is $\sigma|dW/d\sigma|$, about 2 meV from the slope of the table at $\sigma=0.2$. A band splitting of roughly 6 meV is only three times this, so some mixing of bands that the model keeps apart is possible. Its effect on $W$ is not computed here.
- *Surroundings.* $k_BT$ is 0.86 meV at 10 K and 25.9 meV at 300 K. A field of order $W/(e\langle r_h\rangle)=1.1$ kV/cm can pull the hole away. At 10 K the Debye formula gives a length equal to $\langle r_h\rangle$ at a free-carrier density of $5.6\times10^{15}\ \mathrm{cm^{-3}}$, but a sphere of that radius then holds only about 0.02 carriers. The formula needs many, so it does not apply here and sets no density limit.

The value of 1 meV belongs to the model with static screening and simple bands, at low temperature, weak field and low carrier density. The corrections above can change it by more than its own size, so the example predicts neither the hole's binding energy nor the line position in a real crystal. Low temperature here means $k_BT$ well below $W$. At room temperature $k_BT$ is about 26 times $W$.

## Variation 1: an ionised acceptor

*Can the same electron and hole form an exciton bound to an ionised acceptor?*

The fixed charge is now $-e$. Reversing all charges leaves the Coulomb energies unchanged but exchanges the two particles: the hole is attracted and the electron repelled. In acceptor units the Hamiltonian is the one above with $\sigma$ replaced by $m_h/m_e$. Here $m_h/m_e=5$, beyond even the fixed-particle bound of about $1.37$. The complex is unbound in this model, and the conclusion does not depend on the converged value $0.454$. For given masses, at most one of the two charged centres can bind the exciton if the critical ratio is below one, as the converged value says.

## Variation 2: what holds the hole?

*Show that an undistorted donor atom repels the hole, and find the attraction at large distance when the atom can respond.*

If $F$ depends on $r_h=R$ alone, $A$ contains the potential of the proton-like centre plus the normalised charge cloud $e^{-2r}/\pi$. The cloud's potential $\Phi$ satisfies $(R\Phi)''=-4Re^{-2R}$, with $R\Phi=0$ at the origin and $R\Phi\to1$ far away. The solution is $R\Phi=1-(1+R)e^{-2R}$, so

$$\frac1R-\Phi(R)=\Big(1+\frac1R\Big)e^{-2R}>0 .$$

The hole is repelled everywhere, and $A>0$: no binding at any $\sigma$. The electron must respond to the hole.

For a distant fixed hole, $1/R-1/s\approx V_1=-r\cos\theta/R^2$, where $r=r_e$. Put $F\propto1+g$. To second order the energy is $\langle\tfrac12|\nabla g|^2+2V_1g\rangle$, averaged over the donor state. Its minimum obeys $\tfrac12\nabla^2g-\partial_rg=V_1$. Try $g=(ar+br^2)\cos\theta$. As $\nabla^2(r\cos\theta)=0$ and $\nabla^2(r^2\cos\theta)=4\cos\theta$,

$$(2b-a)\cos\theta-2br\cos\theta=-\frac{r\cos\theta}{R^2},$$

which gives $b=1/(2R^2)$ and $a=1/R^2$. Multiplying the equation for $g$ by $g$ and averaging shows $\langle\tfrac12|\nabla g|^2\rangle=-\langle V_1g\rangle$, so the energy is $\langle V_1g\rangle$. With $\langle\cos^2\theta\rangle=\tfrac13$, $\langle r^2\rangle=3$ and $\langle r^3\rangle=\tfrac{15}2$,

$$U(R)+\tfrac12\simeq-\frac1{3R^4}\Big(3+\frac{15}4\Big)=-\frac{9}{4R^4}.$$

The two-centre curve at $R=20$ gives $R^4(U+\tfrac12)=-2.28$, within 1.4% of $-2.25$. The long-range attraction is the polarisation of the donor atom. Closer in, the well is much deeper than this law: at $R=4$, near the mean hole distance of the example, the two-centre curve gives $U+\tfrac12=-0.046$, while $-9/(4R^4)=-0.009$. For a fixed hole at that distance the electron is shared equally between the two charges, as in the ion $\mathrm{H_2^+}$, and this sharing supplies most of the attraction.

A moving hole gains less. This well alone would hold it up to $\sigma\approx1.37$ (section 5), yet the computed limit is $0.454$. The fixed-hole curve leaves out a cost: if the electron's state changes with the hole's position, $\nabla_h$ acts on that state too and adds kinetic energy proportional to $\sigma$. The electron can reduce this cost by adapting less to the hole, but then it gives up part of the attraction. A light hole, meaning large $\sigma$, makes the cost high, and the complex comes apart well before the fixed-hole well would release the hole. The program's results are in the numerical output below.

## Numbers as computed

```
Lower bounds on the critical ratio m_e/m_h (dimensionless)
 order  2,   12 functions: 0.40163
 order  4,   43 functions: 0.45092
 order  6,  107 functions: 0.45410
 order  8,  216 functions: 0.45427
 order 10,  382 functions: 0.45428
 order 12,  617 functions: 0.45428
 order 12 without the 1/u tail: 0.45307
 order 8, basis length doubled: 0.45427
Upper bound from fixed-hole curve: 1.3653
Tail coefficient R^4*(U+1/2) at R=20: -2.2815
sigma | W variational | W upper bound (donor Rydberg)
 0.10 | 0.080193 | 0.114553
 0.20 | 0.033415 | 0.083700
 0.30 | 0.010033 | 0.062935
 0.40 | 0.000992 | 0.047502
 0.43 | 0.000183 | 0.043606
E at sigma=0.2: -0.516708 donor hartree
E, correlated Gaussians: -0.516442 donor hartree
Half the mean potential: -0.516707 donor hartree
Input: m_e=0.20, m_h=1.00 m0, eps=9.5
Donor Rydberg 30.15 meV; Bohr radius 2.514 nm
Energy to remove the hole W: 1.008 meV
Line below free exciton: 6.033 meV
Mean re, rh, s: 4.46, 8.99, 8.17 nm
Smallest binding hole mass: 0.440 m0
W for hole mass 0.8 m0: 0.588 meV
W for hole mass 2.0 m0: 2.418 meV
Input: eps_inf=5.3, LO phonon 90 meV
Froehlich alpha, electron 0.459, hole 1.026
Polaron masses: sigma 0.1839, W 1.267 meV
Polaron radii: 1.45, 0.65 nm
First-order Haken change of W: +1.005 meV
Valence splitting (rough input) 6.0 meV; ratio to W 5.96
kT at 10 K: 0.862 meV; at 300 K: 25.85 meV
Field scale W/(e*rh): 1.12 kV/cm
Density, Debye length = rh at 10 K: 5.60e+15 cm^-3
```
